# The intersubband oscillator-strength sum rule with a position-dependent mass: test program

```python
"""
Result under test: for H = -(hbar^2/2) d/dz (1/m(z)) d/dz + V(z), the strengths
    f_fi = (2 m0/hbar^2) (E_f - E_i) |<f|z|i>|^2
from one state i, summed over all states f, equal the average <i| m0/m(z) |i>.
m0: free-electron mass, m(z): local effective mass, z: growth coordinate,
E: subband-edge energies (in-plane wavevector zero unless stated).
Energies are in eV and lengths in nm, except in the dimensionless smooth test.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq

HB = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # hbar^2/(2 m0), eV nm^2

# ---- symbolic double commutator for several Hermitian orderings (hbar = 1)
zs = sp.symbols("z", real=True)
u = sp.Function("u")(zs)                                # mass = exp(u)
test_function = sp.Function("g")(zs)


def kinetic(g, a, b, c):
    """-(1/4)[m^a d m^b d m^c + m^c d m^b d m^a] g, with a + b + c = -1."""
    def one(p, q, r):
        return sp.exp(p*u) * sp.diff(sp.exp(q*u) * sp.diff(sp.exp(r*u)*g, zs), zs)
    return -(one(a, b, c) + one(c, b, a)) / 4


half = sp.Rational(1, 2)
for powers in [(0, -1, 0), (-1, 0, 0), (-half, 0, -half)]:
    g = test_function
    double = (2*zs*kinetic(zs*g, *powers) - zs**2*kinetic(g, *powers)
              - kinetic(zs**2*g, *powers))
    assert sp.simplify(sp.expand(double - g*sp.exp(-u))) == 0

# ---- smooth mass in a sine basis (hbar = m0 = 1), length and velocity forms
box = 10.0
nodes, weights = np.polynomial.legendre.leggauss(500)
x = box * (nodes + 1) / 2
w = box * weights / 2
order = np.arange(1, 121)[:, None] * np.pi / box
basis = np.sqrt(2/box) * np.sin(order*x)
slope = np.sqrt(2/box) * order * np.cos(order*x)
smooth_mass = 0.5 - 0.3*np.exp(-(x-5)**2/1.5)
smooth_pot = 8*(1-np.exp(-(x-5)**2/2)) + 0.3*(x-5)
ham = (slope*(w/(2*smooth_mass))) @ slope.T + (basis*(w*smooth_pot)) @ basis.T
en, coef = eigh(ham)
wave, dwave = coef.T @ basis, coef.T @ slope
gap = en - en[0]
f_length = 2 * gap * (wave @ (w*x*wave[0]))**2
velocity = 0.5*(wave @ (w*dwave[0]/smooth_mass) - dwave @ (w*wave[0]/smooth_mass))
f_velocity = 2 * velocity[1:]**2 / gap[1:]
f_bare = 2 * (wave @ (w*dwave[0]))[1:]**2 / gap[1:]
smooth_average = np.sum(w*wave[0]**2/smooth_mass)
assert abs(f_length.sum() - smooth_average) < 1e-5*smooth_average
assert np.allclose(f_length[1:7], f_velocity[:6], rtol=1e-5, atol=1e-7)
assert abs(f_bare.sum() - smooth_average) > 0.1*smooth_average

# ---- GaN well between AlN barriers; rough typical parameters
WELL, BARRIER = 2.0, 5.0              # nm
MASS_W, MASS_B = 0.20, 0.30           # in m0
OFFSET = 1.8                          # eV
FIELD = 0.5                           # eV/nm, that is 5 MV/cm
GAP_W, GAP_B = 3.4, 6.1               # eV
EPS_R = 9.5
DENSITY = 0.05                        # nm^-2, that is 5e12 cm^-2
TEMPERATURE = 300.0                   # K


def in_well(z):
    return (z > 0) & (z < WELL)


def band_edge(z, field):
    back = field * WELL / BARRIER     # no net drop over one period
    outside = np.where(z < WELL/2, OFFSET - back*z,
                       OFFSET + field*WELL - back*(z-WELL))
    return np.where(in_well(z), field*z, outside)


def two_sided(func, z):
    """Mean of the limits from both sides, needed on interface nodes."""
    return 0.5*(func(z-1e-7) + func(z+1e-7))


def grid(per_nm):
    count = int(round((WELL + 2*BARRIER)*per_nm))
    z = -BARRIER + np.arange(1, count)/per_nm
    mid = -BARRIER + (np.arange(count)+0.5)/per_nm
    return z, mid, 1.0/per_nm


def solve(field, mass_w=MASS_W, k=0.0, per_nm=100):
    """All states of the box; returns energies, strengths function, averages."""
    z, mid, h = grid(per_nm)

    def inverse(s):
        return np.where(in_well(s), 1/mass_w, 1/MASS_B)
    hop = HB * inverse(mid) / h**2
    inv_node = two_sided(inverse, z)
    pot = two_sided(lambda s: band_edge(s, field), z) + HB*k**2*inv_node
    energy, vec = eigh_tridiagonal(hop[:-1]+hop[1:]+pot, -hop[1:-1])
    outside = 1 - two_sided(lambda s: in_well(s).astype(float), z)

    def strengths(i):
        return (energy-energy[i]) * (vec.T @ (z*vec[:, i]))**2 / HB
    return energy, strengths, inv_node @ vec**2, outside @ vec**2


# flat well: barrier probability from the matching equation, sum from the grid
def mismatch(e):
    kw = np.sqrt(e*MASS_W/HB)
    kb = np.sqrt((OFFSET-e)*MASS_B/HB)
    return kw*np.sin(kw*WELL/2)/MASS_W - kb*np.cos(kw*WELL/2)/MASS_B


top = min(OFFSET, HB*(np.pi/WELL)**2/MASS_W) * (1-1e-9)
e_flat = brentq(mismatch, 1e-6, top)
kw = np.sqrt(e_flat*MASS_W/HB)
kb = np.sqrt((OFFSET-e_flat)*MASS_B/HB)
part_in = WELL/2 + np.sin(kw*WELL)/(2*kw)
part_out = np.cos(kw*WELL/2)**2/kb
pb_flat = part_out/(part_in+part_out)
rule_flat = (1-pb_flat)/MASS_W + pb_flat/MASS_B
wrong_flat = 1/((1-pb_flat)*MASS_W + pb_flat*MASS_B)
energy_f, strengths_f, _, _ = solve(0.0)
sum_flat = strengths_f(0).sum()
assert abs(energy_f[0]-e_flat) < 1e-3
assert abs(sum_flat-rule_flat) < 1e-3*rule_flat
assert abs(sum_flat-wrong_flat) > 3e-3*rule_flat

# polar well, three initial states; the tolerance covers the grid error of order h^2
energy, strengths, average, outside = solve(FIELD)
sums = [strengths(i).sum() for i in range(3)]
for i in range(3):
    assert abs(sums[i]-average[i]) < 1e-3*average[i]
f1 = strengths(0)
e21 = energy[1]-energy[0]

# nonzero in-plane wavevector
k_fermi = np.sqrt(2*np.pi*DENSITY)
_, strengths_k, average_k, _ = solve(FIELD, k=k_fermi)
sum_k = strengths_k(0).sum()
assert abs(sum_k-average_k[0]) < 1e-3*average_k[0]


# ---- two-band model: conduction envelope on nodes, valence envelope on midpoints
def two_band(gap_scale, per_nm=50):
    z, mid, h = grid(per_nm)
    gap_mid = gap_scale*np.where(in_well(mid), GAP_W, GAP_B)
    coupling = np.sqrt(HB*gap_mid/np.where(in_well(mid), MASS_W, MASS_B))/h
    size = len(z)+len(mid)
    diag, place, off = np.empty(size), np.empty(size), np.empty(size-1)
    diag[0::2] = band_edge(mid, FIELD)-gap_mid
    diag[1::2] = two_sided(lambda s: band_edge(s, FIELD), z)
    place[0::2], place[1::2] = mid, z
    off[0::2], off[1::2] = -coupling[:-1], coupling[1:]
    e, vec = eigh_tridiagonal(diag, off)
    conduction = e > -1.0             # eV, inside the gap everywhere
    assert conduction.sum() == len(z)
    i = int(np.argmax(conduction))
    f = (e-e[i])*(vec.T @ (place*vec[:, i]))**2/HB
    return e[i+1]-e[i], f[i+1], f[conduction].sum(), f.sum()


e21_np, f21_np, cond_np, total_np = two_band(1.0)
_, _, cond_wide, total_wide = two_band(300.0)
assert abs(total_np) < 0.02
assert abs(cond_wide-average[0]) < 0.01*average[0]

# ---- sizes of other neglected effects
gas_field = const.e/const.epsilon_0*1e9*DENSITY/(2*EPS_R)       # eV/nm
sum_gas = solve(FIELD-gas_field)[1](0).sum()
sum_mass = solve(FIELD, mass_w=1.05*MASS_W)[1](0).sum()
path = WELL + (np.arange(2000)+0.5)*BARRIER/2000


def tunnel_factor(e):
    height = np.maximum(band_edge(path, FIELD)-e, 0)
    return np.exp(-2*np.sum(np.sqrt(height*MASS_B/HB))*BARRIER/2000)


kt = const.k*TEMPERATURE/const.e
fermi = 2*np.pi*HB*DENSITY/MASS_W
mu = kt*np.log(np.expm1(fermi/kt))
upper_ratio = kt*np.log1p(np.exp((mu-e21)/kt))/fermi

# ---- report
print(f"hbar^2/(2 m0) = {HB:.6f} eV nm^2")
print(f"Smooth test: sum {f_length.sum():.6f}, average m0/m {smooth_average:.6f}")
print(f"Smooth test: sum with bare momentum {f_bare.sum():.4f}")
print(f"Well width {WELL:.1f} nm, each barrier {BARRIER:.1f} nm")
print(f"Masses: well {MASS_W:.2f} m0, barrier {MASS_B:.2f} m0")
print(f"m0/m: well {1/MASS_W:.4f}, barrier {1/MASS_B:.4f}")
print(f"Conduction offset {OFFSET:.2f} eV")
print(f"Well field {10*FIELD:.2f} MV/cm")
print(f"Barrier field, opposite sign {10*FIELD*WELL/BARRIER:.2f} MV/cm")
print(f"Flat well: E1 matching {e_flat:.5f} eV, grid {energy_f[0]:.5f} eV")
print(f"Flat well: barrier probability {pb_flat:.5f}")
print(f"Flat well: rule {rule_flat:.4f}, explicit sum {sum_flat:.4f}")
print(f"Flat well: m0 over average mass {wrong_flat:.4f}")
for i in range(3):
    print(f"Polar well state {i+1}: E = {energy[i]:.4f} eV")
    print(f"  barrier probability {outside[i]:.4f}")
    print(f"  explicit sum {sums[i]:.4f}, average m0/m {average[i]:.4f}")
print(f"E2-E1 = {e21:.4f} eV")
print(f"Wavelength = {const.h*const.c/const.e*1e6/e21:.3f} um")
print(f"Dipole length |z21| = {np.sqrt(f1[1]*HB/e21):.4f} nm")
print(f"Strength 1->2: {f1[1]:.4f}, share of sum {100*f1[1]/sums[0]:.2f} %")
print(f"Strength 1->3: {f1[2]:.4f}")
print(f"Strength 2->1: {strengths(1)[0]:.4f}")
for limit in (3, 10, 100):
    print(f"Sum from state 1, final E below {limit} eV: {f1[energy < limit].sum():.4f}")
print(f"Two-band gaps: GaN {GAP_W:.1f} eV, AlN {GAP_B:.1f} eV")
print(f"Two-band: E2-E1 = {e21_np:.4f} eV, strength 1->2 {f21_np:.4f}")
print(f"Two-band: conduction-only sum {cond_np:.4f}")
print(f"Two-band: change from rule {100*(cond_np/average[0]-1):.1f} %")
print(f"Two-band: sum over both bands {total_np:.5f}")
print(f"Two-band, gaps x300: conduction-only sum {cond_wide:.4f}")
print(f"Sheet density {DENSITY*1e14:.1e} cm^-2, k_F = {k_fermi:.4f} nm^-1")
print(f"At k_F: sum {sum_k:.4f}, average {average_k[0]:.4f}")
print(f"Relative permittivity {EPS_R:.1f}, gas field {10*gas_field:.3f} MV/cm")
print(f"Sum with well field lowered by gas field {sum_gas:.4f}")
print(f"Sum with well mass 5 % heavier {sum_mass:.4f}")
print(f"Barrier tunnel factor, state 1: {tunnel_factor(energy[0]):.1e}")
print(f"Barrier tunnel factor, state 2: {tunnel_factor(energy[1]):.1e}")
print(f"Temperature {TEMPERATURE:.0f} K, kT = {1000*kt:.2f} meV")
print(f"Fermi energy above E1 at 0 K: {1000*fermi:.2f} meV")
print(f"Chemical potential above E1 at 300 K: {1000*mu:.2f} meV")
print(f"Subband 2 population over total at 300 K: {upper_ratio:.1e}")
print(f"Potential drop across well {FIELD*WELL:.2f} eV, GaN gap {GAP_W:.1f} eV")
print("all assertions hold")
```

Output:

```
hbar^2/(2 m0) = 0.038100 eV nm^2
Smooth test: sum 4.003855, average m0/m 4.003855
Smooth test: sum with bare momentum 0.2630
Well width 2.0 nm, each barrier 5.0 nm
Masses: well 0.20 m0, barrier 0.30 m0
m0/m: well 5.0000, barrier 3.3333
Conduction offset 1.80 eV
Well field 5.00 MV/cm
Barrier field, opposite sign 2.00 MV/cm
Flat well: E1 matching 0.24016 eV, grid 0.24018 eV
Flat well: barrier probability 0.03821
Flat well: rule 4.9363, explicit sum 4.9361
Flat well: m0 over average mass 4.9063
Polar well state 1: E = 0.6593 eV
  barrier probability 0.0603
  explicit sum 4.8992, average m0/m 4.8995
Polar well state 2: E = 1.4613 eV
  barrier probability 0.1731
  explicit sum 4.7106, average m0/m 4.7115
Polar well state 3: E = 2.1721 eV
  barrier probability 0.9011
  explicit sum 3.4978, average m0/m 3.4982
E2-E1 = 0.8021 eV
Wavelength = 1.546 um
Dipole length |z21| = 0.4665 nm
Strength 1->2: 4.5813, share of sum 93.51 %
Strength 1->3: 0.0291
Strength 2->1: -4.5813
Sum from state 1, final E below 3 eV: 4.7701
Sum from state 1, final E below 10 eV: 4.8791
Sum from state 1, final E below 100 eV: 4.8958
Two-band gaps: GaN 3.4 eV, AlN 6.1 eV
Two-band: E2-E1 = 0.6925 eV, strength 1->2 3.5407
Two-band: conduction-only sum 3.7109
Two-band: change from rule -24.3 %
Two-band: sum over both bands -0.00055
Two-band, gaps x300: conduction-only sum 4.8882
Sheet density 5.0e+12 cm^-2, k_F = 0.5605 nm^-1
At k_F: sum 4.8978, average 4.8980
Relative permittivity 9.5, gas field 0.476 MV/cm
Sum with well field lowered by gas field 4.9052
Sum with well mass 5 % heavier 4.6782
Barrier tunnel factor, state 1: 2.8e-16
Barrier tunnel factor, state 2: 1.0e-11
Temperature 300 K, kT = 25.85 meV
Fermi energy above E1 at 0 K: 59.85 meV
Chemical potential above E1 at 300 K: 57.16 meV
Subband 2 population over total at 300 K: 1.3e-13
Potential drop across well 1.00 eV, GaN gap 3.4 eV
all assertions hold
```
